# Spin lifetime from the Hanle half-width in n-type GaAs

**Question**

I am stuck on an exercise about optical spin orientation. Circularly polarized light creates spin-polarized electrons in n-type GaAs, and the circular polarization of the luminescence is recorded against a magnetic field perpendicular to the light beam. The curve is a peak centred at zero field, with a half-width at half maximum of 0.26 mT. The g-factor has magnitude 0.44. I am asked for the "effective spin lifetime".

I know that the spins precess, but I don't see how a steady signal can contain a time. Should the mass in the precession frequency be the small effective mass of GaAs? And why "effective": is the answer not simply the spin relaxation time?

**Answer**

The field supplies a clock. Each electron precesses at a known rate, and the curve falls to half height when a typical spin turns by about one radian before it is lost.

**Precession**

Let the light travel along $z$ and the field $B$ point along $x$. In Gaussian units the spin Hamiltonian is

$$H=\tfrac12\hbar\Omega\,\sigma_x,\qquad \hbar\Omega=|g|\mu_BB,\qquad \mu_B=\frac{e\hbar}{2mc},$$

so that

$$\Omega=\frac{|g|eB}{2mc}.$$

Here $m$ is the free-electron mass, because it comes from the definition of the Bohr magneton. The influence of the crystal is already in $g$. The sign of $g$ sets the sense of rotation, which does not affect the width.

Since $\sigma_x^2=1$, the evolution operator is $\cos(\Omega t/2)-i\sigma_x\sin(\Omega t/2)$. It turns spin up into the state with components $\cos(\Omega t/2)$ and $-i\sin(\Omega t/2)$, so

$$\langle\sigma_z\rangle=\cos^2\frac{\Omega t}{2}-\sin^2\frac{\Omega t}{2}=\cos\Omega t .$$

**How light writes and reads the spin**

Light of one helicity lifts the valence orbital with $m_l=-1$ into the s-like conduction band and leaves the spin alone. The heavy-hole state $|{-\tfrac32}\rangle$ is $|{-1}\rangle{\downarrow}$. Applying the raising operator to it gives the light-hole state

$$|{-\tfrac12}\rangle=\frac{|{-1}\rangle{\uparrow}+\sqrt2\,|0\rangle{\downarrow}}{\sqrt3}.$$

The transition strengths are therefore 1 for spin down and 1/3 for spin up, a ratio of 3:1. The mean spin at creation, in units of $\hbar$, has magnitude

$$S_i=\frac12\,\frac{3-1}{3+1}=\frac14 .$$

I take its direction as $+z$ and assume that it survives while the electron cools.

Emission obeys the same 3:1 rule. If the holes have lost their spin, the two helicities have intensities proportional to $3n_\uparrow+n_\downarrow$ and $n_\uparrow+3n_\downarrow$. Their difference divided by their sum is $(n_\uparrow-n_\downarrow)/(2n)=S_z$. The luminescence polarization thus measures the mean spin directly.

**Why the lifetime is "effective"**

Let $n$ be the electron density, $G$ the number of electron-hole pairs created per volume and time, and $\tau_s$ the spin relaxation time, taken to be the same for all directions. With weak pumping, $n$ is nearly the donor electron density. In the steady state recombination also proceeds at rate $G$. Unpolarized holes take electrons whatever their spin, so each recombination removes the average spin $\mathbf S$. The balance is

$$\frac{d\mathbf S}{dt}=\frac Gn S_i\hat{\mathbf z}+\boldsymbol\Omega\times\mathbf S-\frac{\mathbf S}{\tau_s}-\frac Gn\mathbf S .$$

The two loss terms combine into one rate:

$$\frac1{T_s}=\frac1{\tau_s}+\frac Gn .$$

This $T_s$ is the effective lifetime. A spin ends either by relaxing or because its electron recombines and is replaced. A hole may live for only a nanosecond, but that time does not appear here: there are many more electrons than holes, so a given electron waits much longer, $n/G$.

**The Hanle curve**

For $\boldsymbol\Omega$ along $x$, $\boldsymbol\Omega\times\mathbf S=(0,-\Omega S_z,\Omega S_y)$. The steady-state equations are

$$0=-\Omega S_z-\frac{S_y}{T_s},\qquad 0=\frac Gn S_i+\Omega S_y-\frac{S_z}{T_s}.$$

The first gives $S_y=-\Omega T_sS_z$. Putting this into the second gives

$$S_z\left(\frac1{T_s}+\Omega^2T_s\right)=\frac Gn S_i,$$

and multiplying by $T_s$,

$$S_z(B)=\frac{S_z(0)}{1+(\Omega T_s)^2},\qquad S_z(0)=S_i\frac{GT_s}{n}.$$

The steady signal contains a time because it is an average over spins of all ages:

$$\int_0^\infty e^{-t/T_s}\cos\Omega t\,\frac{dt}{T_s}=\mathrm{Re}\,\frac1{1+i\Omega T_s}=\frac1{1+(\Omega T_s)^2}.$$

Half height means $\Omega T_s=1$. If $B_h$ is the field there,

$$T_s=\frac{2mc}{|g|eB_h}=\frac{\hbar}{|g|\mu_BB_h}.$$

**Your number**

With 0.26 mT = 2.60 G,

$$T_s=\frac{2(9.109\times10^{-28}\,\mathrm g)(2.998\times10^{10}\,\mathrm{cm/s})}{0.44\,(4.803\times10^{-10}\,\mathrm{esu})(2.60\,\mathrm G)}=9.94\times10^{-8}\,\mathrm s .$$

The effective lifetime is about 99 ns. Half-widths of 0.25 and 0.27 mT would give 103 and 96 ns, so 100 ns is a fair rounding. If 0.26 mT were the full width, the result would be 199 ns, so check which width is quoted.

**From the effective lifetime to the relaxation time**

Take a GaAs layer of thickness $d=1$ µm at 5 K, with $n=2\times10^{16}$ cm⁻³. Let 0.50 W/cm² of 1.55 eV light enter it, with absorption coefficient $\alpha=10^4$ cm⁻¹. These are rough, typical values. The absorbed fraction is $1-e^{-\alpha d}=1-e^{-1}$, and the average generation rate is

$$G=\frac{I(1-e^{-\alpha d})}{h\nu\,d}=1.27\times10^{22}\ \mathrm{cm^{-3}s^{-1}} .$$

Hence $n/G=1571$ ns, and

$$\frac1{\tau_s}=\frac1{99.4\,\mathrm{ns}}-\frac1{1571\,\mathrm{ns}}\quad\Rightarrow\quad\tau_s=106\ \mathrm{ns}.$$

The zero-field signal is $0.25\times99.4/1571=0.016$. With a rough recombination time of 1 ns, the photocarrier density is $G\times1$ ns, or $6\times10^{-4}$ of $n$, so treating $n$ as constant is sound.

In an experiment you need not know $G$. For uniform illumination the half-width is proportional to $1/\tau_s+G/n$, so plot it against pump power and extrapolate to zero. With a finite spot the intercept still contains the diffusion loss discussed below, so the spot must be wide or that loss must be subtracted. In the opposite limit, $G/n\gg1/\tau_s$ with $n$ still nearly constant, the spin approaches $S_i$ and the width measures the pumping rate instead of relaxation.

**When spins diffuse away**

Electrons also move. Suppose the pump spot is Gaussian with standard deviation $\sigma$, and the luminescence comes from the same spot. After a time $t$, diffusion with constant $D$ has widened the spin distribution to variance $\sigma^2+2Dt$ along each axis. Its overlap with the original spot, relative to $t=0$, is

$$\frac{2\sigma^2}{\sigma^2+(\sigma^2+2Dt)}=\frac1{1+Dt/\sigma^2}.$$

This factor multiplies the integrand of the age average. When $DT_s\ll\sigma^2$ it is close to $e^{-Dt/\sigma^2}$, which acts as an extra loss rate $D/\sigma^2$. The curve broadens, and the simple formula gives too short a lifetime.

To estimate $D$, balance drift against diffusion in equilibrium. This gives $eD=\mu_e\,n/(dn/dE_F)$, with $\mu_e$ the mobility and $E_F$ the Fermi energy. For cold free electrons $n\propto E_F^{3/2}$, so $D=2\mu_eE_F/(3e)$. With effective mass $m^*=0.067m$,

$$E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m^*}=4.0\ \mathrm{meV}.$$

A rough mobility of 3000 cm²/Vs then gives $D=8.0$ cm²/s, or 8.1 cm²/s with the thermal smearing at 5 K included. I use this for spin as well, neglecting interactions between electrons. The diffusion length $\sqrt{DT_s}$ is 9 µm: much more than the layer thickness, so the spin is nearly uniform in depth if the surfaces destroy none. This also assumes a layer clad by barriers: at a bare surface, band bending of 0.1 to 0.7 V would deplete 0.08 to 0.22 µm of the 1 µm layer at this doping.

For $\sigma=50$ µm, solving the half-height condition numerically with the full overlap factor raises the lifetime from 99.4 to 102.6 ns. This takes one uniform lifetime across the spot. In fact $G/n$ follows the Gaussian profile, and for this spot the half-width grows by only about 0.64 of the peak value of $G/n$.

A thick sample is a different matter. Suppose light creates and reads spins close to the surface, the spot is still wide, and the sample is much thicker than the diffusion length. Suppose also that the surface destroys no spin and that the loss rate $1/T_s$ is the same at all depths. Diffusion alone then makes the spin density at the surface fall as $t^{-1/2}$, and the losses multiply this by $e^{-t/T_s}$. With $x=\Omega T_s$,

$$\frac{S_z(B)}{S_z(0)}=\frac{\int_0^\infty t^{-1/2}e^{-t/T_s}\cos\Omega t\,dt}{\int_0^\infty t^{-1/2}e^{-t/T_s}\,dt}=\mathrm{Re}\,(1+ix)^{-1/2}.$$

Write $1+ix=e^{i\theta}/c$ with $c=\cos\theta=1/\sqrt{1+x^2}$. Half height requires $\sqrt c\,\cos(\theta/2)=\tfrac12$. Squaring, and using $\cos^2(\theta/2)=(1+c)/2$,

$$2c^2+2c-1=0,\qquad c=\frac{\sqrt3-1}2,\qquad \frac1c=\sqrt3+1 .$$

Therefore $x^2=1/c^2-1=3+2\sqrt3$ and $x=2.54$. The same 0.26 mT would now mean 253 ns. This is the limit of negligible creation and reading depth. If both instead follow $e^{-\alpha z}$ with depth $z$ and the absorption length $1/\alpha=1$ µm used above, the half-height condition gives about 213 ns, with $D=8.1$ cm²/s and the diffusion length evaluated at the fitted lifetime. This figure inherits the roughness of $D$: it is 195 ns for $D=3$ cm²/s and 223 ns for $D=16$ cm²/s. The shape can warn you: in the shallow limit the far tail falls as $B^{-1/2}$, while the Lorentzian falls as $B^{-2}$. A finite depth makes the tail steeper than $B^{-1/2}$, so compare the whole curve and not only its far end.

**Alignment and nuclear fields**

If the field is tilted by $\delta$ out of the layer plane, the spin component along it does not precess. The projection onto $z$ gives

$$\frac{S_z(B)}{S_z(0)}=\sin^2\delta+\frac{\cos^2\delta}{1+x^2}.$$

Setting this to one half gives $x^2(1-2\sin^2\delta)=1$, or $x=1/\sqrt{\cos2\delta}$. A tilt of 2° changes the inferred lifetime by 0.12 %.

Nuclei are more dangerous. Polarized electrons can polarize them, and they then add their own field to yours. Fully polarized nuclei in GaAs would produce roughly 5 T, so a nuclear polarization of only 0.005 % is worth a whole half-width. The remedy is to alternate the pump helicity too fast for nuclear polarization to build up, but slowly compared with $1/T_s$.

For sinusoidal alternation at angular frequency $\omega$, the time derivative replaces $1/T_s$ by $1/T_s-i\omega$ in the steady-state equations. The in-phase signal is then proportional to

$$\mathrm{Re}\,\frac{1-i\omega T_s}{(1-i\omega T_s)^2+x^2}.$$

At 50 kHz, $\omega T_s=0.031$, and solving for half height numerically raises the inferred lifetime by 0.15 %. That is for detection in phase with the pump; with the detection phase set to maximize the zero-field signal the shift is 0.05 %.

**How this compares with real GaAs**

Spin lifetimes of order 100 ns are realistic for n-type GaAs near $10^{16}$ cm⁻³ at liquid-helium temperature; they are not typical of room temperature. The layer above is barely metallic. The donor radius is $a=10.2$ nm (the hydrogen radius times the permittivity 12.9, divided by 0.067), so $n^{1/3}a=0.28$, against a rough value of 0.25 at the metal-insulator transition. With the mobility used, the mean free path is 17 nm and its product with the Fermi wave number is only 1.4. The free-electron estimate of $D$ is therefore itself rough. For this example, pumping moves the inferred relaxation time by about 7 % and spot diffusion moves the lifetime by about 3 %, each taken alone. Using the thin-layer formula on a thick sample, under the assumptions made above, would give too short a lifetime by a factor of about 2.1 for a 1 µm absorption length, and 2.5 in the shallow limit.
